# Weighted mobility from Seebeck coefficient and conductivity with error analysis: a numerical check

```python
"""Weighted mobility from a Seebeck coefficient and a conductivity.

Result under test, for one parabolic band with acoustic-phonon scattering:
    s = e|S|/k = 2 F1(eta)/F0(eta) - eta
    sigma = A mu_w F0(eta),  A = 8 pi e (2 m_e k T)^(3/2) / (3 h^3)
eta: chemical potential from the band edge over kT (positive in the band)
Fj:  integral of x^j / (1 + exp(x - eta)) over x from 0 to infinity
mu_w: weighted mobility; S: Seebeck coefficient; sigma: conductivity
"""
import numpy as np
from scipy.constants import e, h, hbar, k as kB, m_e
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import spence


def fermi(eta):
    """Return F0, F1, dF0/deta, s and ds/deta without cancellation in s."""
    u = np.exp(-abs(eta))
    if u < 0.1:
        dilog = sum((-1) ** (j + 1) * u ** j / j ** 2 for j in range(1, 21))
    else:
        dilog = -spence(1 + u)
    log_term = np.log1p(u)
    if eta > 0:
        F0 = eta + log_term
        F1 = eta ** 2 / 2 + np.pi ** 2 / 6 - dilog
        s = (np.pi ** 2 / 3 - 2 * dilog - eta * log_term) / F0
        dF0 = 1 / (1 + u)
    else:
        F0, F1 = log_term, dilog
        s = 2 * F1 / F0 - eta
        dF0 = u / (1 + u)
    return F0, F1, dF0, s, 1 - 2 * (F1 / F0) * (dF0 / F0)


def invert_seebeck(s_target):
    """Safeguarded Newton search; returns eta and the list of iterates."""
    low, high = 2 - s_target, np.pi ** 2 / (3 * s_target)
    eta = low if s_target >= 1.5 else high
    history = []
    for _ in range(200):
        s, slope = fermi(eta)[3:]
        residual = s - s_target
        history.append((eta, residual))
        if abs(residual) <= 1e-12 * s_target:
            return eta, history
        if residual > 0:
            low = eta
        else:
            high = eta
        trial = eta - residual / slope
        good = low <= trial <= high
        if good:
            good = abs(fermi(trial)[3] - s_target) <= 0.5 * abs(residual)
        eta = trial if good else 0.5 * (low + high)
    raise RuntimeError("no convergence")


def prefactor(T):
    return 8 * np.pi * e * (2 * m_e * kB * T) ** 1.5 / (3 * h ** 3)


def weighted_mobility(S, sigma, T):
    eta, _ = invert_seebeck(abs(S) * e / kB)
    return sigma / (prefactor(T) * fermi(eta)[0])


# Direct transport integrals; x = t^2 removes the root at the band edge.
nodes, node_weights = np.polynomial.legendre.leggauss(300)


def transport(weight, eta):
    """Integral of weight(x)(-df/dx), and the mean of x - eta over it."""
    t_max = np.sqrt(max(eta, 0) + 45)
    t = 0.5 * t_max * (nodes + 1)
    x = t ** 2
    w = 0.5 * t_max * node_weights * 2 * t * weight(x)
    w = w / (4 * np.cosh((x - eta) / 2) ** 2)
    return w.sum(), (w * (x - eta)).sum() / w.sum()


def linear(x):
    return x


# Test: Fermi formulas, slope, bracket and inversion against quadrature.
most_steps = 0
for eta in np.linspace(-30, 30, 121):
    I0, s_direct = transport(linear, eta)
    F0, F1, dF0, s, slope = fermi(eta)
    assert abs(I0 / F0 - 1) < 1e-10
    assert abs(s_direct / s - 1) < 1e-10
    step = 1e-3
    numeric = (transport(linear, eta + step)[1]
               - transport(linear, eta - step)[1]) / (2 * step)
    assert slope < 0 and abs(numeric / slope - 1) < 1e-5
    if -15 <= eta <= 15:
        assert 2 - s_direct < eta < np.pi ** 2 / (3 * s_direct)
    found, path = invert_seebeck(s_direct)
    assert abs(found - eta) < 1e-7
    most_steps = max(most_steps, len(path) - 1)

# Test: k-space sum over one anisotropic valley, then recover mu_w.
T_test, eta_test, tau_test = 320.0, 1.3, 3e-14
masses = np.array([0.10, 0.25, 0.50]) * m_e
kT = kB * T_test
k_max = np.sqrt(2 * masses * (eta_test + 25) * kT) / hbar
dk = k_max.max() / 120
axes = [(np.arange(int(np.ceil(q / dk))) + 0.5) * dk for q in k_max]
K = np.meshgrid(*axes, indexing="ij", sparse=True)
x = sum((hbar * q) ** 2 / (2 * m) for q, m in zip(K, masses)) / kT
window = tau_test / np.sqrt(x) / (4 * kT * np.cosh((x - eta_test) / 2) ** 2)
seebeck_axes, recovery_error = [], 0.0
for q, m in zip(K, masses):
    integrand = window * (hbar * q / m) ** 2
    sigma_axis = 8 * 2 * e ** 2 * dk ** 3 / (2 * np.pi) ** 3 * integrand.sum()
    S_axis = -kB / e * (integrand * (x - eta_test)).sum() / integrand.sum()
    expected = np.sqrt(np.prod(masses) / m_e ** 3) * e * tau_test / m
    ratio = weighted_mobility(S_axis, sigma_axis, T_test) / expected
    recovery_error = max(recovery_error, abs(ratio - 1))
    seebeck_axes.append(S_axis)
assert recovery_error < 1e-4
assert np.ptp(seebeck_axes) < 1e-4 * abs(seebeck_axes[0])

# Test: nondegenerate drift mobility is 4/(3 sqrt(pi)) of e tau0/m.
density = quad(lambda y: np.sqrt(y) * np.exp(-y), 0, 50)[0]
drift = quad(lambda y: y * np.exp(-y), 0, 50)[0] * 2 / 3 / density
assert abs(drift - 4 / (3 * np.sqrt(np.pi))) < 1e-7

# Test: inelastic acoustic momentum-loss rate against the kT sqrt(E) law.
sound, valley_mass, valleys = 3000.0, 0.20 * m_e, 6


def inelastic_ratio(energy_over_kT, T):
    """Full loss rate over its quasi-elastic limit, q in units of k."""
    k = np.sqrt(2 * valley_mass * energy_over_kT * kB * T) / hbar
    c = valley_mass * sound / (hbar * k)
    y = hbar * sound * k / (kB * T)
    absorb = quad(lambda q: q ** 2 / np.expm1(y * q)
                  * (q ** 2 / 2 - q * c), 1e-9, 2 + 2 * c)[0]
    emit = quad(lambda q: q ** 2 * (1 + 1 / np.expm1(y * q))
                * (q ** 2 / 2 + q * c), 1e-9, 2 - 2 * c)[0]
    return (absorb + emit) / (4 / y)


for T in (300.0, 358.15):
    for energy in (0.5, 1.0, 4.0):
        assert abs(inelastic_ratio(energy, T) - 1) < 0.01


# Test: hand formula for 1/F0 that joins the two limits.
def hand_inverse_F0(s):
    return (np.exp(s - 2) / (1 + np.exp(-5 * (s - 1)))
            + 3 * s / np.pi ** 2 / (1 + np.exp(5 * (s - 1))))


s_grid = np.linspace(0.2, 8, 400)
hand_error = max(abs(hand_inverse_F0(s) * fermi(invert_seebeck(s)[0])[0] - 1)
                 for s in s_grid)
assert hand_error < 0.05

# Worked example: rough inputs for an n-type bismuth telluride film.
S, sigma, T = -200e-6, 1000e2, 300.0
s = abs(S) * e / kB
eta, path = invert_seebeck(s)
F0, F1, dF0, _, slope = fermi(eta)
mu = weighted_mobility(S, sigma, T)
sigma_E0 = sigma / F0

# Error propagation, tested by repeating the extraction.
sensitivity = F0 * dF0 / (2 * F1 * dF0 - F0 ** 2)
dS = 1e-8
numeric = (np.log(weighted_mobility(abs(S) + dS, sigma, T))
           - np.log(weighted_mobility(abs(S) - dS, sigma, T)))
numeric /= 2 * dS * e / kB
assert abs(numeric / sensitivity - 1) < 1e-5
for eta_limit, target in ((-12, 1.0), (30, 1 / fermi(30)[3])):
    a, b, c = fermi(eta_limit)[:3]
    assert abs(a * c / (2 * b * c - a ** 2) / target - 1) < 0.01
S_error, sigma_error = 10e-6, 0.03
mu_error_S = sensitivity * S_error * e / kB
mu_error = np.hypot(mu_error_S, sigma_error)


# Best power factor at the same weighted mobility, checked by a scan.
def stationarity(z):
    a, _, c, s_z, slope_z = fermi(z)
    return 2 * slope_z * a + s_z * c


eta_best = brentq(stationarity, -2, 4)
scan = np.linspace(-2, 4, 1201)
scan_values = []
for z in scan:
    I0, s_z = transport(linear, z)
    scan_values.append(I0 * s_z ** 2)
assert abs(scan[np.argmax(scan_values)] - eta_best) < 0.006
F_best, s_best = fermi(eta_best)[0], fermi(eta_best)[3]
power = S ** 2 * sigma
power_best = (kB / e * s_best) ** 2 * sigma_E0 * F_best
assert power_best >= power

# Neglected effects, each with the same measured S and sigma.
gap = 0.15 * e


def changed_law(weight):
    z = brentq(lambda v: transport(weight, v)[1] - s, -5, 10)
    return z, sigma / (prefactor(T) * transport(weight, z)[0])


alpha = kB * T / gap
eta_kane, mu_kane = changed_law(
    lambda v: v * (1 + alpha * v) / (1 + 2 * alpha * v) ** 2)
eta_tau, mu_tau = changed_law(lambda v: v ** 1.5)
assert abs(changed_law(linear)[1] / mu - 1) < 1e-8


def with_holes(z, gap_J, temperature):
    """Sum of F0 and net s; holes share the electrons' weighted mobility."""
    electron = fermi(z)
    hole = fermi(-z - gap_J / (kB * temperature))
    total = electron[0] + hole[0]
    return total, (electron[0] * electron[3] - hole[0] * hole[3]) / total


eta_two = brentq(lambda z: with_holes(z, gap, T)[1] - s, -1, 3)
sigma_E0_two = sigma / with_holes(eta_two, gap, T)[0]
mu_two = sigma_E0_two / prefactor(T)

# Temperature of use: fixed net doping, acoustic law, fixed band masses.
T_use = 358.15


def net_charge(z, gap_J, temperature):
    hole_eta = -z - gap_J / (kB * temperature)
    return temperature ** 1.5 * (transport(lambda v: v ** 1.5, z)[0]
                                 - transport(lambda v: v ** 1.5, hole_eta)[0])


def predict(z_start, gap_J, slope_sigma):
    charge = net_charge(z_start, gap_J, T)
    z = brentq(lambda v: net_charge(v, gap_J, T_use) - charge, -3, 3)
    total, s_net = with_holes(z, gap_J, T_use)
    return z, -kB / e * s_net, slope_sigma * total


one_band_gap = 10 * e  # so wide that holes vanish
eta_use, S_use, sigma_use = predict(eta, one_band_gap, sigma_E0)
eta_use2, S_use2, sigma_use2 = predict(eta_two, gap, sigma_E0_two)
mu_use = sigma_E0 / prefactor(T_use)

# Mean free path for six isotropic valleys of the rough mass above.
mu0 = mu / (valleys * (valley_mass / m_e) ** 1.5)
tau0 = mu0 * valley_mass / e
free_path = tau0 * np.sqrt(2 * kB * T / valley_mass)
anisotropy = 4.0

print(f"input S = {S*1e6:.0f} uV/K, sigma = {sigma/100:.0f} S/cm, T = {T:.0f} K")
print(f"k/e = {kB/e*1e6:.3f} uV/K; s = {s:.5f}")
print(f"bracket for eta: {2-s:.5f} to {np.pi**2/(3*s):.5f}")
for i, (z, r) in enumerate(path):
    print(f"iterate {i}: eta = {z:.10f}, residual = {r:.2e}")
print(f"F0 = {F0:.5f}, F1 = {F1:.5f}, dF0/deta = {dF0:.5f}")
print(f"ds/deta = {slope:.5f}")
print(f"chemical potential above edge = {eta*kB*T/e*1000:.2f} meV")
print(f"A = {prefactor(T):.4e} C/m3")
print(f"A in engineering units = {prefactor(T)*1e-6:.5f} C/cm3")
print(f"sigma/A = {sigma/prefactor(T)*1e4:.2f} cm2/Vs")
print(f"sigma/F0 = {sigma_E0/100:.1f} S/cm")
print(f"weighted mobility = {mu*1e4:.1f} cm2/Vs = {mu:.5f} m2/Vs")
mu_hand = sigma / prefactor(T) * hand_inverse_F0(s)
print(f"hand formula mobility = {mu_hand*1e4:.1f} cm2/Vs")
print(f"hand formula worst error, s 0.2 to 8 = {hand_error*100:.2f} %")
print(f"most solver steps, eta -30 to 30 = {most_steps}")
print(f"k-space recovery worst error = {recovery_error:.1e}")
print(f"drift mobility over e tau0/m, nondegenerate = {drift:.4f}")
print(f"d ln(mu_w)/ds = {sensitivity:.4f}")
print(f"assumed errors: S {S_error*1e6:.0f} uV/K, sigma {sigma_error*100:.0f} %")
print(f"mobility error from S = {mu_error_S*100:.1f} %, total {mu_error*100:.1f} %")
print(f"power factor = {power*1e4:.2f} uW/cmK2")
print(f"best power factor = {power_best*1e4:.2f} uW/cmK2")
print(f"best eta = {eta_best:.4f}, best |S| = {kB/e*s_best*1e6:.1f} uV/K")
print(f"rough gap = {gap/e:.2f} eV; kT/gap = {alpha:.4f}")
for name, z, m in (("holes", eta_two, mu_two), ("Kane band without overlap factors", eta_kane, mu_kane),
                   ("constant tau", eta_tau, mu_tau)):
    print(f"{name}: eta = {z:.4f}, mu_w = {m*1e4:.1f} cm2/Vs, "
          f"shift {100*(m/mu-1):+.1f} %")
print(f"rough conductivity anisotropy = {anisotropy:.0f}")
print(f"cross-plane weighted mobility = {mu/anisotropy*1e4:.1f} cm2/Vs")
print(f"rough sound speed = {sound/1000:.1f} km/s")
print(f"rough valley mass = {valley_mass/m_e:.2f} m_e, valleys = {valleys}")
phonon = 2 * sound * np.sqrt(2 * valley_mass * kB * T)
print(f"largest phonon energy at E=kT, elastic limit = {phonon/e*1000:.2f} meV")
print(f"thermal energy kT = {kB*T/e*1000:.2f} meV")
print(f"inelastic rate change at E=kT, dilute electrons = {100*(inelastic_ratio(1,T)-1):+.3f} %")
print(f"e tau0/m = {mu0*1e4:.0f} cm2/Vs, tau0 = {tau0*1e15:.1f} fs")
print(f"mean free path = {free_path*1e9:.1f} nm")
print(f"temperature of use = {T_use:.2f} K")
print(f"weighted mobility there = {mu_use*1e4:.1f} cm2/Vs")
for name, z, S_z, sig in (("one band", eta_use, S_use, sigma_use),
                          ("with holes", eta_use2, S_use2, sigma_use2)):
    print(f"{name} there: eta = {z:.4f}, S = {S_z*1e6:.1f} uV/K, "
          f"sigma = {sig/100:.1f} S/cm")
print("done: every assertion held")
```

Printed output:

```
input S = -200 uV/K, sigma = 1000 S/cm, T = 300 K
k/e = 86.173 uV/K; s = 2.32090
bracket for eta: -0.32090 to 1.41749
iterate 0: eta = -0.3209036243, residual = 2.89e-01
iterate 1: eta = 0.0574658554, residual = 1.16e-02
iterate 2: eta = 0.0740062800, residual = 2.37e-05
iterate 3: eta = 0.0740402157, residual = 1.00e-10
iterate 4: eta = 0.0740402158, residual = 1.78e-15
F0 = 0.73085, F1 = 0.87518, dF0/deta = 0.51850
ds/deta = -0.69909
chemical potential above edge = 1.91 meV
A = 3.0244e+06 C/m3
A in engineering units = 3.02445 C/cm3
sigma/A = 330.64 cm2/Vs
sigma/F0 = 1368.3 S/cm
weighted mobility = 452.4 cm2/Vs = 0.04524 m2/Vs
hand formula mobility = 455.4 cm2/Vs
hand formula worst error, s 0.2 to 8 = 3.19 %
most solver steps, eta -30 to 30 = 4
k-space recovery worst error = 7.9e-07
drift mobility over e tau0/m, nondegenerate = 0.7523
d ln(mu_w)/ds = 1.0148
assumed errors: S 10 uV/K, sigma 3 %
mobility error from S = 11.8 %, total 12.2 %
power factor = 40.00 uW/cmK2
best power factor = 41.26 uW/cmK2
best eta = 0.6681, best |S| = 166.9 uV/K
rough gap = 0.15 eV; kT/gap = 0.1723
holes: eta = 0.0128, mu_w = 470.6 cm2/Vs, shift +4.0 %
Kane band without overlap factors: eta = -0.5259, mu_w = 1437.3 cm2/Vs, shift +217.7 %
constant tau: eta = 0.7566, mu_w = 185.8 cm2/Vs, shift -58.9 %
rough conductivity anisotropy = 4
cross-plane weighted mobility = 113.1 cm2/Vs
rough sound speed = 3.0 km/s
rough valley mass = 0.20 m_e, valleys = 6
largest phonon energy at E=kT, elastic limit = 1.45 meV
thermal energy kT = 25.85 meV
inelastic rate change at E=kT, dilute electrons = -0.062 %
e tau0/m = 843 cm2/Vs, tau0 = 95.9 fs
mean free path = 20.4 nm
temperature of use = 358.15 K
weighted mobility there = 346.8 cm2/Vs
one band there: eta = -0.2573, S = -220.8 uV/K, sigma = 783.7 S/cm
with holes there: eta = -0.2991, S = -209.0 uV/K, sigma = 804.4 S/cm
done: every assertion held
```
